# Bulk modulus and cohesive energy density of a cubic Mie crystal: a numerical check

```python
# Result under test: a static cubic crystal of single-site molecules with the
# Mie pair potential u(r) = K eps [(sig/r)^n - (sig/r)^m] has, at zero pressure,
#     B = (n m / 9) E_coh / V0        (8 E_coh / V0 for n = 12, m = 6)
# B: bulk modulus, E_coh: cohesive energy per molecule, V0: volume per molecule.
# Internal units: eV, nm, atomic mass unit; a is the cubic lattice constant.
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize_scalar

GPA = sc.e * 1e27 / 1e9              # one eV/nm^3 in GPa
KB = sc.k / sc.e                     # Boltzmann constant in eV/K
BASES = {
    "sc": [[0, 0, 0]],
    "bcc": [[0, 0, 0], [.5, .5, .5]],
    "fcc": [[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]],
}
BASES["diamond"] = BASES["fcc"] + [[x + .25 for x in b] for b in BASES["fcc"]]


def neighbours(name, radius):
    """Vectors from one site to all others within radius, for a = 1."""
    top = int(np.ceil(radius)) + 1
    g = np.arange(-top, top + 1)
    cells = np.array(np.meshgrid(g, g, g, indexing="ij")).reshape(3, -1).T
    pts = np.concatenate([cells + np.array(b) for b in BASES[name]])
    r = np.linalg.norm(pts, axis=1)
    return pts[(r > 1e-9) & (r <= radius + 1e-9)]


def mie(r, n, m, eps, sig):
    K = n / (n - m) * (n / m) ** (m / (n - m))
    return K * eps * ((sig / r) ** n - (sig / r) ** m)


def equilibrium(energy, v_low, v_high):
    """Minimum of energy(V) and B = V d2E/dV2 from a five-point difference."""
    res = minimize_scalar(energy, bounds=(v_low, v_high), method="bounded",
                          options={"xatol": 1e-10 * v_high})
    v = res.x
    assert v_low * 1.0005 < v < v_high * 0.9995, "minimum at edge of bracket"
    h = 3e-3 * v
    e = [energy(v + j * h) for j in (-2, -1, 0, 1, 2)]
    curvature = (-e[0] + 16*e[1] - 30*e[2] + 16*e[3] - e[4]) / (12 * h * h)
    return v, e[2], v * curvature


# --- Test: four cubic lattices and four exponent pairs, explicit pair sums
print("Ratio B V0/E_coh from explicit sums, dimensionless")
worst = 0.0
for n, m in [(12, 6), (9, 6), (14, 7), (10, 5)]:
    ratios = []
    for name in BASES:
        r = np.linalg.norm(neighbours(name, 5), axis=1)
        count = len(BASES[name])

        def energy(v):
            return 0.5 * mie((v * count) ** (1/3) * r, n, m, 1.0, 1.0).sum()

        lo, hi = [(s / r.min()) ** 3 / count for s in (0.85, 1.5)]
        v, e, b = equilibrium(energy, lo, hi)
        ratios.append(b * v / -e)
        worst = max(worst, abs(ratios[-1] / (n * m / 9) - 1))
    print(f"  n={n}, m={m}: " + ", ".join(
        f"{k} {x:.5f}" for k, x in zip(BASES, ratios))
        + f"; nm/9 = {n*m/9:.5f}")
assert worst < 1e-5
print(f"  largest relative deviation: {worst:.1e}")

# --- Test of a limit: rigid two-site molecules, orientations of a cubic Pa-3 cell
axes = np.array([[1, 1, 1], [-1, 1, -1], [-1, -1, 1], [1, -1, -1]]) / np.sqrt(3)
g = np.arange(-5, 6)
cells = np.array(np.meshgrid(g, g, g, indexing="ij")).reshape(3, -1).T
bond = 0.5                           # site separation in units of sigma


def rigid_energy(v):
    a, total = (4 * v) ** (1/3), 0.0
    for shift, axis in zip(BASES["fcc"], axes):
        centre = cells + np.array(shift)
        centre = a * centre[np.linalg.norm(centre, axis=1) > 1e-9]
        for s in (-1, 1):
            for t in (-1, 1):
                sep = centre + 0.5 * bond * (s * axis - t * axes[0])
                total += mie(np.linalg.norm(sep, axis=1), 12, 6, 1., 1.).sum()
    return 0.5 * total


v, e, b = equilibrium(rigid_energy, 1.5**3 / 4, 2.6**3 / 4)
rigid_ratio = b * v / -e
assert rigid_ratio > 8.3
print(f"Rigid two-site 12-6 molecules, bond {bond} sigma: "
      f"B V0/E_coh = {rigid_ratio:.3f}")

# --- Worked example: fcc Lennard-Jones crystal in the regime of methane
eps, sig, mass, temp, alpha = 0.013, 0.37, 16.0, 30.0, 0.0026
print(f"Inputs: eps = {eps*1000:.1f} meV, sigma = {sig:.3f} nm")
print(f"  mass = {mass:.1f} u, temperature = {temp:.1f} K")
print(f"  polarizability volume = {alpha:.4f} nm^3")


def lattice_sum(p, radius):
    """Sum of (R/d)^-p for fcc, d = nearest distance, with continuum tail."""
    r = np.linalg.norm(neighbours("fcc", radius), axis=1) * np.sqrt(2)
    cut = radius * np.sqrt(2)
    return (r**-p).sum() + 4*np.pi*np.sqrt(2) * cut**(3 - p) / (p - 3)


S12, S6 = lattice_sum(12, 12), lattice_sum(6, 12)
S6_shift = S6 - lattice_sum(6, 8)
assert abs(S6_shift) < 1e-3


def static_energy(v):
    x = sig / (np.sqrt(2) * v) ** (1/3)
    return 2 * eps * (S12 * x**12 - S6 * x**6)


V0, E0, B_def = equilibrium(static_energy, 0.7 * sig**3, 1.8 * sig**3)
d0 = sig * (2 * S12 / S6) ** (1/6)
E_coh = eps * S6**2 / (2 * S12)
V_formula = d0**3 / np.sqrt(2)
B_rule = 8 * E_coh / V_formula
assert abs(V0 / V_formula - 1) < 1e-6 and abs(-E0 / E_coh - 1) < 1e-9
assert abs(B_def / B_rule - 1) < 1e-5
print(f"Lattice sums: S12 = {S12:.5f}, S6 = {S6:.5f}")
print(f"  S6 shift, cutoff 8a to 12a: {S6_shift:.1e}")
print(f"Nearest distance d0 = {d0:.5f} nm; a = {np.sqrt(2)*d0:.5f} nm")
print(f"Volume per molecule V0 = {V_formula:.6f} nm^3")
print(f"E_coh = {E_coh:.6f} eV per molecule; E_coh/eps = {E_coh/eps:.4f}")
print(f"Cohesive energy density = {E_coh/V_formula:.5f} eV/nm^3"
      f" = {E_coh/V_formula*GPA:.5f} GPa")
print(f"B from eightfold rule = {B_rule*GPA:.5f} GPa")
print(f"B from numerical curvature = {B_def*GPA:.5f} GPa")

# --- Test: same modulus from separate strains along the cubic axes
near = neighbours("fcc", 3)
r_near = np.linalg.norm(near, axis=1)
v_n, e_n, b_n = equilibrium(
    lambda v: 0.5 * mie((4*v)**(1/3) * r_near, 12, 6, eps, sig).sum(),
    0.7 * sig**3, 1.8 * sig**3)
a_n = (4 * v_n) ** (1/3)


def strained(ex, ey):
    r = np.linalg.norm(a_n * near * np.array([1 + ex, 1 + ey, 1]), axis=1)
    return 0.5 * mie(r, 12, 6, eps, sig).sum()


h = 1e-3
C11 = (strained(h, 0) - 2*strained(0, 0) + strained(-h, 0)) / (h*h*v_n)
C12 = (strained(h, h) - strained(h, -h) - strained(-h, h)
       + strained(-h, -h)) / (4*h*h*v_n)
B_strain = (C11 + 2 * C12) / 3
assert abs(B_strain / (8 * -e_n / v_n) - 1) < 1e-3
print(f"Strain test, sums cut at 3a: C11 = {C11*GPA:.4f} GPa, "
      f"C12 = {C12*GPA:.4f} GPa")
print(f"  (C11+2C12)/3 = {B_strain*GPA:.4f} GPa; "
      f"8 E_coh/V0 = {8*-e_n/v_n*GPA:.4f} GPa")


# --- Neglected motion: quasi-harmonic phonons
def pair_hessian(vectors):
    r = np.linalg.norm(vectors, axis=1)
    x6 = (sig / r) ** 6
    first_over_r = 4 * eps * (-12*x6**2 + 6*x6) / r**2
    second = 4 * eps * (156*x6**2 - 42*x6) / r**2
    unit = vectors / r[:, None]
    return ((second - first_over_r)[:, None, None]
            * unit[:, :, None] * unit[:, None, :]
            + first_over_r[:, None, None] * np.eye(3))


# Long longitudinal waves must reproduce C11 found from static strain.
k_small = 0.01 / a_n
w2 = (pair_hessian(a_n * near)[:, 0, 0]
      * (1 - np.cos(k_small * a_n * near[:, 0]))).sum() / mass
assert abs(w2 * mass / (v_n * k_small**2) / C11 - 1) < 1e-3


def free_energy_function(T, mesh, radius):
    vec = neighbours("fcc", radius)
    recip = 2 * np.pi * np.linalg.inv(np.array(BASES["fcc"][1:])).T
    f = (np.arange(mesh) + 0.5) / mesh
    kpts = np.array(np.meshgrid(f, f, f, indexing="ij")).reshape(3, -1).T @ recip
    weight = 1 - np.cos(kpts @ vec.T)
    to_ev = sc.hbar / sc.e * np.sqrt(sc.e / (1e-18 * sc.atomic_mass))

    def free_energy(v):
        hess = pair_hessian((4*v)**(1/3) * vec).reshape(-1, 9)
        w2 = np.linalg.eigvalsh((weight @ hess).reshape(-1, 3, 3) / mass)
        assert w2.min() > 0, "unstable phonon"
        quantum = to_ev * np.sqrt(w2)
        vib = 0.5 * quantum
        if T > 0:
            vib = vib + KB * T * np.log1p(-np.exp(-quantum / (KB * T)))
        return static_energy(v) + vib.sum(axis=1).mean()
    return free_energy


lo, hi = 0.98 * V0, 1.16 * V0
v_z, e_z, b_z = equilibrium(free_energy_function(0, 8, 3), lo, hi)
v_t, f_t, b_t = equilibrium(free_energy_function(temp, 8, 3), lo, hi)
b_coarse = equilibrium(free_energy_function(temp, 6, 2), lo, hi)[2]
assert b_t < b_z < B_def and abs(b_coarse / b_t - 1) < 0.02
zero_point = e_z - static_energy(v_z)
print(f"Zero-point energy = {zero_point:.5f} eV per molecule")
print(f"With zero-point motion: a = {(4*v_z)**(1/3):.5f} nm, "
      f"E_coh = {-e_z:.5f} eV")
print(f"  B = {b_z*GPA:.4f} GPa, change {100*(b_z/B_def-1):.1f} %, "
      f"B V/E_coh = {b_z*v_z/-e_z:.3f}")
print(f"At {temp:.0f} K: a = {(4*v_t)**(1/3):.5f} nm, "
      f"isothermal B = {b_t*GPA:.4f} GPa")
print(f"  change from static B: {100*(b_t/B_def-1):.1f} %")
print(f"  B shift, mesh 6 to 8 and range 2a to 3a: "
      f"{(b_t-b_coarse)*GPA:.5f} GPa")


# --- Neglected three-body force: triple-dipole energy, C9 = (3/4) alpha C6
# C6 is taken here as the effective Lennard-Jones value 4 eps sig^6, which is
# nearly twice the true dispersion coefficient of methane. For the real molecule
# C9 and the resulting fall in B would be about half as large as printed.
def triple_sum(radius):
    """Energy per molecule divided by C9/d^9."""
    p = neighbours("fcc", radius) * np.sqrt(2)
    sq = (p**2).sum(axis=1)
    A, B = sq[:, None], sq[None, :]
    C = A + B - 2 * p @ p.T
    np.fill_diagonal(C, 1.0)
    cosines = (B + C - A) * (A + C - B) * (A + B - C) / (8 * A * B * C)
    term = (1 + 3 * cosines) / (A * B * C) ** 1.5
    np.fill_diagonal(term, 0.0)
    return term.sum() / 6


W = triple_sum(4)
W_shift = W - triple_sum(3)
assert abs(W_shift / W) < 0.02
C9 = 0.75 * alpha * 4 * eps * sig**6


def energy_with_triples(v):
    return static_energy(v) + W * C9 / (np.sqrt(2) * v) ** 3


v_3, e_3, b_3 = equilibrium(energy_with_triples, 0.9 * V0, 1.2 * V0)
assert b_3 * v_3 / -e_3 < 8
print(f"Truncated triple-dipole lattice sum = {W:.4f}, shift 3a to 4a: {W_shift:.4f}")
print(f"C9 estimate = {C9:.3e} eV nm^9")
print(f"With triple-dipole energy: E_coh = {-e_3:.5f} eV, "
      f"B = {b_3*GPA:.4f} GPa")
print(f"  change from static B: {100*(b_3/B_def-1):.1f} %, "
      f"B V/E_coh = {b_3*v_3/-e_3:.3f}")
print("no test failed")
```

Running it gives:

```
Ratio B V0/E_coh from explicit sums, dimensionless
  n=12, m=6: sc 8.00000, bcc 8.00000, fcc 8.00000, diamond 8.00000; nm/9 = 8.00000
  n=9, m=6: sc 6.00000, bcc 6.00000, fcc 6.00000, diamond 6.00000; nm/9 = 6.00000
  n=14, m=7: sc 10.88889, bcc 10.88889, fcc 10.88889, diamond 10.88889; nm/9 = 10.88889
  n=10, m=5: sc 5.55556, bcc 5.55556, fcc 5.55556, diamond 5.55556; nm/9 = 5.55556
  largest relative deviation: 8.5e-08
Rigid two-site 12-6 molecules, bond 0.5 sigma: B V0/E_coh = 9.558
Inputs: eps = 13.0 meV, sigma = 0.370 nm
  mass = 16.0 u, temperature = 30.0 K
  polarizability volume = 0.0026 nm^3
Lattice sums: S12 = 12.13188, S6 = 14.45392
  S6 shift, cutoff 8a to 12a: -8.5e-06
Nearest distance d0 = 0.40336 nm; a = 0.57044 nm
Volume per molecule V0 = 0.046406 nm^3
E_coh = 0.111933 eV per molecule; E_coh/eps = 8.6102
Cohesive energy density = 2.41202 eV/nm^3 = 0.38645 GPa
B from eightfold rule = 3.09158 GPa
B from numerical curvature = 3.09158 GPa
Strain test, sums cut at 3a: C11 = 4.2729 GPa, C12 = 2.4397 GPa
  (C11+2C12)/3 = 3.0508 GPa; 8 E_coh/V0 = 3.0507 GPa
Zero-point energy = 0.01200 eV per molecule
With zero-point motion: a = 0.57967 nm, E_coh = 0.09898 eV
  B = 2.4565 GPa, change -20.5 %, B V/E_coh = 7.543
At 30 K: a = 0.58080 nm, isothermal B = 2.2703 GPa
  change from static B: -26.6 %
  B shift, mesh 6 to 8 and range 2a to 3a: -0.00074 GPa
Truncated triple-dipole lattice sum = 19.1137, shift 3a to 4a: 0.0967
C9 estimate = 2.602e-07 eV nm^9
With triple-dipole energy: E_coh = 0.09581 eV, B = 2.4468 GPa
  change from static B: -20.9 %, B V/E_coh = 7.846
no test failed
```
